# Crystallite thickness from the width of the In2O3 222 peak: verification in Python

```python
# Result under test: a slab crystallite of thickness t has a diffraction peak of
# full width at half maximum beta (radians of two-theta) with
#     t = K * wavelength / (beta * cos(theta)),   K = 2x/pi,  (sin x / x)^2 = 1/2.
# theta: half the diffraction angle; d: spacing of the (222) layers of In2O3;
# s = 2 sin(theta)/wavelength; N: number of layers, t = N d.
# Lengths are in nm, and peak widths are in degrees of two-theta.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.optimize import brentq

# The copper x unit is defined by wavelength(Cu K-alpha1) = 1537.400 xu.
lam1 = 1537.400 * physical_constants["Copper x unit"][0] * 1e9
lam2 = 0.15444            # Cu K-alpha2, rounded input
two_theta = 30.6
width = 1.0
theta = np.radians(two_theta / 2)
d = lam1 / (2 * np.sin(theta))
a = np.sqrt(12) * d


def fwhm(x, y):
    """Full width at half maximum of a sampled peak, by linear interpolation."""
    top = int(np.argmax(y))
    half = y[top] / 2
    lo = np.where(y[:top] < half)[0][-1]
    hi = top + np.where(y[top:] < half)[0][0]
    left = x[lo] + (half - y[lo]) * (x[lo + 1] - x[lo]) / (y[lo + 1] - y[lo])
    right = x[hi - 1] + (half - y[hi - 1]) * (x[hi] - x[hi - 1]) / (y[hi] - y[hi - 1])
    return right - left


x_half = brentq(lambda x: (np.sin(x) / x) ** 2 - 0.5, 0.5, 3.0)
K = 2 * x_half / np.pi


def thickness_from_width(width_deg, shape_factor=K):
    return shape_factor * lam1 / (np.radians(width_deg) * np.cos(theta))


t = thickness_from_width(width)
n_layers = t / d
angles = two_theta + np.linspace(-4, 4, 8001)


def s_of(angle_deg, lam=lam1):
    return 2 * np.sin(np.radians(angle_deg) / 2) / lam


# Layer spacing from generated points of a body-centred cubic lattice (a = 1).
cells = np.array([(i, j, k) for i in range(-3, 4) for j in range(-3, 4)
                  for k in range(-3, 4)], dtype=float)
points = np.vstack([cells, cells + 0.5])
heights = np.unique(np.round(points.sum(axis=1) / np.sqrt(3), 9))
gaps = np.diff(heights[np.abs(heights) < 1.5])
assert np.allclose(gaps, 1 / np.sqrt(12), atol=1e-8)


# Peak widths from the explicit sum of the waves scattered by N layers.
def summed_width(number):
    phase = 2 * np.pi * d * s_of(angles)
    wave = np.zeros(len(angles), dtype=complex)
    for n in range(number):
        wave += np.exp(1j * n * phase)
    return fwhm(angles, np.abs(wave) ** 2)


w27, w28, w280 = (summed_width(n) for n in (27, 28, 280))


def formula_width(number):
    return np.degrees(K * lam1 / (number * d * np.cos(theta)))


err28 = abs(w28 / formula_width(28) - 1)
err280 = abs(w280 / formula_width(280) - 1)
assert err28 < 1e-3            # finite-N correction is of order 1/N^2
assert err280 < 1e-4           # includes the interpolation error of the grid
assert err280 < err28
assert w28 < width < w27
# Thickness for the required width, interpolated in 1/width between whole stacks.
t_sum = d * np.interp(1 / width, [1 / w27, 1 / w28], [27, 28])
assert abs(t_sum / t - 1) < 1e-3
assert abs(t - 8.1) < 0.05

# Shape: unit integral breadth of the slab profile, Gaussian factor, sphere.
q = np.linspace(-50, 50, 100001)
slab_breadth = simpson(np.sinc(q) ** 2, x=q)
assert abs(slab_breadth - 1) < 3e-3   # cut tails hold about 1/(50 pi^2)
q = np.linspace(-2, 2, 4001)
gauss = np.exp(-np.pi * q ** 2)
assert abs(simpson(gauss, x=q) - 1) < 1e-4
K_gauss = fwhm(q, gauss)
u = np.linspace(0, 1, 401)
# Columns of chord length u in a sphere of unit diameter have area weight u du.
# Adding their intensities, not their amplitudes, applies to randomly tilted spheres.
by_columns = simpson(u ** 3 * np.sinc(np.outer(q, u)) ** 2, x=u, axis=1)
overlap = 1 - 1.5 * u + 0.5 * u ** 3
by_overlap = simpson(overlap * np.cos(2 * np.pi * np.outer(q, u)), x=u, axis=1)
K_sphere = fwhm(q, by_columns)
assert abs(K_sphere / fwhm(q, by_overlap) - 1) < 1e-4


# Neglected effects, each applied alone to the slab of thickness t.
# The microstrain is taken as uniform within a slab and different from slab to slab.
def slab_peak(angle_deg, lam=lam1, spacing=d, thick=t):
    return np.sinc(thick * (s_of(angle_deg, lam) - 1 / spacing)) ** 2


w_plain = fwhm(angles, slab_peak(angles))
assert abs(w_plain - width) < 1e-4


def bragg_angle(lam, spacing):
    return 2 * np.degrees(np.arcsin(lam / (2 * spacing)))


split = bragg_angle(lam2, d) - bragg_angle(lam1, d)
split_formula = np.degrees(2 * np.tan(theta) * (lam2 - lam1) / lam1)
assert abs(split / split_formula - 1) < 5e-3
w_doublet = fwhm(angles, slab_peak(angles) + 0.5 * slab_peak(angles, lam=lam2))

nodes = np.linspace(-4, 4, 81)          # in standard deviations
weights = np.exp(-nodes ** 2 / 2)
sigma_to_fwhm = 2 * np.sqrt(2 * np.log(2))
instrument = 0.10
w_instrument = fwhm(angles, sum(
    g * slab_peak(angles - z * instrument / sigma_to_fwhm)
    for z, g in zip(nodes, weights)))

strain = 0.003
shift = bragg_angle(lam1, d * (1 + strain)) - two_theta
shift_formula = -np.degrees(2 * np.tan(theta) * strain)
assert abs(shift / shift_formula - 1) < 1e-2   # the formula omits terms in strain^2
strain_only = sigma_to_fwhm * abs(shift_formula)
w_strain = fwhm(angles, sum(
    g * slab_peak(angles, spacing=d * (1 + z * strain))
    for z, g in zip(nodes, weights)))

half_angles = np.radians(angles / 2)
lorentz_pol = (1 + np.cos(2 * half_angles) ** 2) / (
    np.sin(half_angles) ** 2 * np.cos(half_angles))
w_lp = fwhm(angles, lorentz_pol * slab_peak(angles))

spread = 0.30                            # standard deviation / number mean
log_sigma = np.sqrt(np.log(1 + spread ** 2))
sizes = t * np.exp(log_sigma * nodes - log_sigma ** 2 / 2)
mean_size = np.sum(weights * sizes) / np.sum(weights)
assert abs(mean_size / t - 1) < 1e-3
w_spread = fwhm(angles, sum(
    g * L ** 2 * slab_peak(angles, thick=L) for L, g in zip(sizes, weights)))

assert min(w_doublet, w_instrument, w_strain) > w_plain
assert abs(w_lp / w_plain - 1) < 0.01
assert w_spread < w_plain                # thick slabs dominate the peak

print(f"Cu K-alpha1 wavelength: {lam1:.6f} nm")
print(f"two-theta: {two_theta:.1f} deg; theta: {two_theta/2:.1f} deg")
print(f"cos(theta): {np.cos(theta):.5f}; sin(theta): {np.sin(theta):.5f}")
print(f"intrinsic width: {width:.2f} deg = {np.radians(width):.6f} rad")
print(f"layer spacing d222: {d:.4f} nm; cubic cell edge a: {a:.4f} nm")
print(f"half-maximum root x: {x_half:.5f}; slab factor K: {K:.4f}")
print(f"wavelength/(beta cos theta): {thickness_from_width(width, 1):.3f} nm")
print(f"crystallite thickness t: {t:.3f} nm")
print(f"number of layers t/d: {n_layers:.2f}")
print(f"summed width, 27 layers ({27*d:.3f} nm): {w27:.4f} deg")
print(f"summed width, 28 layers ({28*d:.3f} nm): {w28:.4f} deg")
print(f"thickness interpolated from the sums: {t_sum:.3f} nm")
print(f"relative error of formula, 28 layers: {err28:.1e}")
print(f"relative error of formula, 280 layers: {err280:.1e}")
print(f"thickness with K = 0.90: {thickness_from_width(width, 0.90):.2f} nm")
print(f"Gaussian factor K: {K_gauss:.4f}; thickness: "
      f"{thickness_from_width(width, K_gauss):.2f} nm")
print(f"sphere factor K: {K_sphere:.4f}; diameter: "
      f"{thickness_from_width(width, K_sphere):.2f} nm")
wrong = K * lam1 / (np.radians(width) * np.cos(2 * theta))
print(f"wrong result with cos(two-theta): {wrong:.2f} nm")
print(f"K-alpha2 wavelength: {lam2:.5f} nm; doublet splitting: {split:.3f} deg")
print(f"instrument width (rough): {instrument:.2f} deg")
print(f"rms microstrain (rough): {100*strain:.1f} %; "
      f"its width alone: {strain_only:.3f} deg")
print(f"relative thickness spread: {100*spread:.0f} %")
print("each effect alone: width, apparent slab thickness")
for label, value in [("none", w_plain), ("K-alpha2 line", w_doublet),
                     ("instrument", w_instrument), ("microstrain", w_strain),
                     ("Lorentz-polarization", w_lp),
                     ("thickness spread", w_spread)]:
    print(f"  {label}: {value:.4f} deg, {thickness_from_width(value):.2f} nm")
print("no test failed")
```

Printed output:

```
Cu K-alpha1 wavelength: 0.154059 nm
two-theta: 30.6 deg; theta: 15.3 deg
cos(theta): 0.96456; sin(theta): 0.26387
intrinsic width: 1.00 deg = 0.017453 rad
layer spacing d222: 0.2919 nm; cubic cell edge a: 1.0112 nm
half-maximum root x: 1.39156; slab factor K: 0.8859
wavelength/(beta cos theta): 9.151 nm
crystallite thickness t: 8.107 nm
number of layers t/d: 27.77
summed width, 27 layers (7.882 nm): 1.0292 deg
summed width, 28 layers (8.174 nm): 0.9924 deg
thickness interpolated from the sums: 8.112 nm
relative error of formula, 28 layers: 5.5e-04
relative error of formula, 280 layers: 1.3e-05
thickness with K = 0.90: 8.24 nm
Gaussian factor K: 0.9394; thickness: 8.60 nm
sphere factor K: 1.1067; diameter: 10.13 nm
wrong result with cos(two-theta): 9.08 nm
K-alpha2 wavelength: 0.15444 nm; doublet splitting: 0.077 deg
instrument width (rough): 0.10 deg
rms microstrain (rough): 0.3 %; its width alone: 0.221 deg
relative thickness spread: 30 %
each effect alone: width, apparent slab thickness
  none: 1.0000 deg, 8.11 nm
  K-alpha2 line: 1.0036 deg, 8.08 nm
  instrument: 1.0037 deg, 8.08 nm
  microstrain: 1.0181 deg, 7.96 nm
  Lorentz-polarization: 1.0000 deg, 8.11 nm
  thickness spread: 0.8542 deg, 9.49 nm
no test failed
```
